# Ligand-mediated d–d hopping and t2g–eg mixing in rotated octahedra: verification in Python

```python
"""Ligand-mediated d-d hopping in tilted, corner-sharing rigid octahedra.

Result under test: T12 = -(1/gap) D^T R12 D, where D holds the axial pd
hoppings (v_sigma, v_pi, v_pi), R12 = R1^T R2 is the relative rotation of the
two octahedra and gap = E_d - E_p. Consequences for a square layer with
alternating rotations +alpha, -alpha about its normal are tested against the
full pd Hamiltonian. delta is the bare e_g - t2g gap; the bare t2g level is 0.
Energies in eV; k in units of the inverse metal-metal distance.
d order: 3z2-r2, x2-y2, xy, xz, yz. Each d orbital is r.Q.r with tr(Q Q) = 1.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation

X, Y, Z = np.eye(3)


def pair(a, b):
    return (np.outer(a, b) + np.outer(b, a)) / np.sqrt(2)


TENSORS = np.array([np.diag([-1, -1, 2]) / np.sqrt(6),
                    np.diag([1, -1, 0]) / np.sqrt(2),
                    pair(X, Y), pair(X, Z), pair(Y, Z)])
LIGANDS = [X, -X, Y, -Y, Z, -Z]


def rot(axis, angle):
    return Rotation.from_rotvec(np.array(axis) * angle).as_matrix()


def turned(R):
    return np.array([R @ q @ R.T for q in TENSORS])


def pd_block(n, tensors, vs, vp):
    """<p|H|d> for an oxygen in direction n from the metal."""
    qn = tensors @ n
    axial = (qn @ n)[:, None] * n
    return -(np.sqrt(1.5) * vs * axial + np.sqrt(2) * vp * (qn - axial)).T


# ---- hopping law against quadrature of actual rotated orbitals ----
line = np.linspace(-5, 5, 41)
points = np.array(np.meshgrid(line, line, line, indexing="ij")).reshape(3, -1)
cell_volume = (line[1] - line[0])**3


def overlap_block(R, side):
    """Overlaps of global p orbitals with locally oriented d orbitals."""
    shifted = points - (side * 1.2 * R @ Z)[:, None]
    p_orb = shifted * np.exp(-0.8 * np.sum(shifted**2, axis=0))
    radial = np.exp(-np.sum(points**2, axis=0))
    d_orb = np.array([np.sum(points * (q @ points), axis=0) * radial
                      for q in turned(R)])
    return p_orb @ d_orb.T * cell_volume


axis_overlap = overlap_block(np.eye(3), -1)
D = np.zeros((3, 5))
D[2, 0] = axis_overlap[2, 0]
D[0, 3] = D[1, 4] = axis_overlap[0, 3]
quadrature_error = 0.0
for R1, R2 in [(rot(Y, 0.2), rot(Y, -0.3)),
               (rot(Z, 0.2), rot(Z, -0.3)),
               (rot([0.3, 0.5, 0.2], 1.0), rot([-0.2, 0.4, -0.6], 1.0))]:
    direct = overlap_block(R1, 1).T @ overlap_block(R2, -1)
    formula = -D.T @ R1.T @ R2 @ D
    error = np.max(abs(direct - formula)) / np.max(abs(direct))
    quadrature_error = max(quadrature_error, error)
    oxygen = R1 @ Z
    metal2 = oxygen + R2 @ Z
    cos_angle = (-oxygen) @ (metal2 - oxygen)
    assert abs(cos_angle + (R1.T @ R2)[2, 2]) < 1e-12
assert quadrature_error < 1e-8


# ---- full pd Hamiltonian: 2 metals, 4 shared and 4 apical oxygens ----
def full_h(k, alpha, vs, vp, gap, delta, pps=0.0, ppp=0.0):
    k = np.array(k)
    links = np.zeros((34, 34), complex)
    levels = np.r_[np.tile([delta, delta, 0, 0, 0], 2), -gap * np.ones(24)]
    for metal, sign in ((0, 1), (1, -1)):
        R = rot(Z, sign * alpha)
        tensors = turned(R)
        d = slice(5 * metal, 5 * metal + 5)
        sites = [0, 1, 2, 3, 4, 5] if metal == 0 else [1, 0, 3, 2, 6, 7]
        for i, n in enumerate(LIGANDS):
            p = slice(10 + 3 * sites[i], 13 + 3 * sites[i])
            phase = np.exp(-0.5j * (k @ n[:2]))
            links[p, d] += pd_block(R @ n, tensors, vs, vp) * phase
            if pps == 0 and ppp == 0:
                continue
            for j in range(i + 1, 6):
                if j == i ^ 1:
                    continue
                m = LIGANDS[j]
                q = slice(10 + 3 * sites[j], 13 + 3 * sites[j])
                e = R @ (m - n) / np.sqrt(2)
                block = ppp * np.eye(3) + (pps - ppp) * np.outer(e, e)
                links[p, q] += block * np.exp(0.5j * (k @ (m - n)[:2]))
    return np.diag(levels) + links + links.conj().T


# States even under z -> -z contain xy and e_g but not xz and yz.
mirror = np.zeros((34, 34))
mirror[:10, :10] = np.diag([1, 1, 1, -1, -1] * 2)
for site, image in enumerate([0, 1, 2, 3, 5, 4, 7, 6]):
    mirror[10 + 3 * site:13 + 3 * site,
           10 + 3 * image:13 + 3 * image] = np.diag([1, 1, -1])
parity, vectors = np.linalg.eigh(mirror)
EVEN = vectors[:, parity > 0.5]


def even_levels(*args):
    """The six even d-type levels; the lowest two form the xy branch."""
    return np.linalg.eigvalsh(EVEN.T @ full_h(*args) @ EVEN)[-6:]


# ---- derived three-orbital block: xy at k, x2-y2 and 3z2-r2 at k+Q ----
def derived_w(k, alpha, vs, vp):
    c, s = np.cos(2 * alpha), np.sin(2 * alpha)
    u = np.cos(k[0]) + np.cos(k[1])
    w = np.cos(k[0]) - np.cos(k[1])
    a = -np.sqrt(3) * vs * vp * s * u
    b = vs * vp * s * w
    f = -np.sqrt(3) / 2 * vs**2 * c * w
    return np.array([[vp**2 * (4 - 2 * c * u), a, b],
                     [a, vs**2 * (3 + 1.5 * c * u), f],
                     [b, f, vs**2 * (3 + 0.5 * c * u)]])


def fixed_h(k, alpha, vs, vp, gap, delta):
    return np.diag([0, delta, delta]) + derived_w(k, alpha, vs, vp) / gap


def derived_roots(k, alpha, vs, vp, gap, delta):
    w = derived_w(k, alpha, vs, vp)
    bare = np.diag([0, delta, delta])
    return [brentq(lambda e: np.linalg.eigvalsh(bare + w / (e + gap))[j] - e,
                   -0.5, 30, xtol=1e-13) for j in range(3)]


v_sigma, v_pi, gap, delta = -2.0, 1.0, 4.0, 2.5
alpha = np.radians(10.0)
bond_nm = 0.20
model = (v_sigma, v_pi, gap, delta)

rng = np.random.default_rng(3)
band_error = 0.0
for _ in range(6):
    k = rng.uniform(-np.pi, np.pi, 2)
    angle = rng.uniform(0.05, 0.35)
    expected = derived_roots(k, angle, *model)
    expected += derived_roots(k + np.pi, angle, *model)
    for component in k:
        for sign in (1, -1):
            w = v_pi**2 * (4 - 2 * sign * np.cos(component))
            expected.append(-gap / 2 + np.sqrt(gap**2 / 4 + w))
    numeric = np.linalg.eigvalsh(full_h(k, angle, *model))[-10:]
    band_error = max(band_error, np.max(abs(numeric - np.sort(expected))))
assert band_error < 1e-9

# Rigid layer geometry
Ra, Rb = rot(Z, alpha), rot(Z, -alpha)
step_x, step_y = bond_nm * (Ra + Rb) @ X, bond_nm * (Ra + Rb) @ Y
theta = np.degrees(np.arccos(-(Ra @ X) @ (Rb @ X)))
assert abs(step_x @ step_y) < 1e-14
assert abs(np.linalg.norm(step_x) - 2 * bond_nm * np.cos(alpha)) < 1e-14
assert abs(theta - (180 - 2 * np.degrees(alpha))) < 1e-9


# One-mode equation at the zone centre and the zone corner
def one_mode_level(a, b):
    poly = np.polysub(np.poly([-gap, 0, delta]), [a + b, -a * delta])
    return np.sort(np.roots(poly).real)[1]


sin2, cos2 = np.sin(alpha)**2, np.cos(alpha)**2
gamma_exact = one_mode_level(8 * v_pi**2 * sin2, 6 * v_sigma**2 * cos2)
corner_exact = one_mode_level(8 * v_pi**2 * cos2, 6 * v_sigma**2 * sin2)
centre_levels = even_levels((0, 0), alpha, *model)
assert np.allclose(centre_levels[:2], [gamma_exact, corner_exact], atol=1e-9)

# For delta = 0 the band bottom must stay at zero for every rotation
for angle in (0.1, 0.2, 0.3):
    zero_level = even_levels((0, 0), angle, v_sigma, v_pi, gap, 0.0)[0]
    assert abs(zero_level) < 1e-9

# Fixed-energy error of the xy branch scales as the fourth power of V
errors = []
for scale in (0.1, 0.05):
    small = (scale * v_sigma, scale * v_pi, gap, delta)
    k = (1.0, 0.6)
    errors.append(np.linalg.eigvalsh(fixed_h(k, alpha, *small))[0]
                  - even_levels(k, alpha, *small)[0])
error_ratio = errors[0] / errors[1]
assert 15 < error_ratio < 17

# ---- widths of the xy branch on a k grid ----
grid = np.linspace(0, np.pi, 25)
k_points = [(a, b) for a in grid for b in grid]


def fixed_range(angle):
    e = [np.linalg.eigvalsh(fixed_h(k, angle, *model))[0] for k in k_points]
    return min(e), max(e)


def full_width(angle, *pp):
    e = np.array([even_levels(k, angle, *model, *pp)[:2] for k in k_points])
    return e.max() - e.min()


t_sigma, t_pi = v_sigma**2 / gap, v_pi**2 / gap
g_mix = v_sigma * v_pi / gap
low0, high0 = fixed_range(0.0)
low1, high1 = fixed_range(alpha)
width_straight, width_mixed = high0 - low0, high1 - low1
xy_only = [fixed_h(k, alpha, *model)[0, 0] for k in k_points]
width_xy_only = max(xy_only) - min(xy_only)
assert abs(width_xy_only - 8 * t_pi * np.cos(2 * alpha)) < 1e-12
assert width_mixed < width_xy_only < width_straight

full_straight, full_rotated = full_width(0.0), full_width(alpha)
c2 = np.cos(2 * alpha)
full_xy_only = (np.sqrt(gap**2 / 4 + 4 * v_pi**2 * (1 + c2))
                - np.sqrt(gap**2 / 4 + 4 * v_pi**2 * (1 - c2)))
assert full_rotated < full_xy_only < full_straight
pp_sigma, pp_pi = 0.6, -0.15
pp_straight = full_width(0.0, pp_sigma, pp_pi)
pp_rotated = full_width(alpha, pp_sigma, pp_pi)

# ---- spin-orbit coupling, with angular momentum in global axes ----
generators = [np.array([np.cross(a, b) for b in np.eye(3)]).T
              for a in np.eye(3)]


def angular_momentum(R):
    q = turned(R)
    return [1j * np.array([[np.trace(m @ (A @ n - n @ A)) for n in q]
                           for m in q]) for A in generators]


Lx, Ly, Lz = angular_momentum(Ra)
assert np.allclose(Lx @ Ly - Ly @ Lx, 1j * Lz)
assert np.allclose(Lx @ Lx + Ly @ Ly + Lz @ Lz, 6 * np.eye(5))
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
zeta = 0.2
h_spin = np.kron(full_h((0, 0), alpha, *model), np.eye(2))
for metal, R in enumerate((Ra, Rb)):
    part = slice(10 * metal, 10 * metal + 10)
    h_spin[part, part] += zeta / 2 * sum(
        np.kron(L, s) for L, s in zip(angular_momentum(R), pauli))
spin_shift = np.linalg.eigvalsh(h_spin)[-20] - gamma_exact

# ---- printed numbers ----
print(f"pd hoppings: V_sigma = {v_sigma:.2f} eV, V_pi = {v_pi:.2f} eV")
print(f"d-p gap = {gap:.2f} eV, bare e_g-t2g gap delta = {delta:.2f} eV")
print(f"t_sigma = {t_sigma:.3f} eV, t_pi = {t_pi:.3f} eV, g = {g_mix:.3f} eV")
print(f"rotation alpha = {np.degrees(alpha):.1f} deg, "
      f"M-O-M angle = {theta:.1f} deg")
print(f"M-O distance = {bond_nm:.3f} nm, "
      f"M-M distance = {np.linalg.norm(step_x):.4f} nm")
print("Hopping in eV for a bond along z, tilt about y:")
print("angle(deg)  z2-z2   xz-xz   yz-yz   z2-xz")
for angle_deg in (180, 170, 160, 150, 140):
    phi = np.radians(180 - angle_deg)
    R2 = rot(Y, phi)
    T = (pd_block(Z, TENSORS, v_sigma, v_pi).T
         @ pd_block(-R2 @ Z, turned(R2), v_sigma, v_pi)) / gap
    values = [T[0, 0], T[3, 3], T[4, 4], T[0, 3]]
    assert np.allclose(values, [-t_sigma * np.cos(phi), -t_pi * np.cos(phi),
                                -t_pi, g_mix * np.sin(phi)])
    assert np.isclose(T[3, 0], -T[0, 3])
    print(f"{angle_deg:6d}    " + " ".join(f"{v + 0.0:7.4f}" for v in values))

print("Fixed-energy model of the rotated layer:")
for name, k in (("Gamma", (0, 0)), ("M", (np.pi, np.pi))):
    h = fixed_h(k, alpha, *model)
    e, v = np.linalg.eigh(h[:2, :2])
    print(f"{name}: xy diagonal = {h[0, 0]:.4f} eV, "
          f"x2-y2 diagonal = {h[1, 1]:.4f} eV")
    print(f"{name}: mixing = {abs(h[0, 1]):.4f} eV, "
          f"levels = {e[0]:.4f} and {e[1]:.4f} eV")
    print(f"{name}: x2-y2 weight of lower level = {100 * v[1, 0]**2:.2f} %")
print(f"xy-branch minimum = {low1:.4f} eV, maximum = {high1:.4f} eV")
print(f"width, straight bonds = {width_straight:.3f} eV")
print(f"width, rotated, mixing off = {width_xy_only:.3f} eV")
print(f"width, rotated, mixing on = {width_mixed:.3f} eV")
print(f"narrowing: mixing off = {100*(1-width_xy_only/width_straight):.1f} %, "
      f"on = {100*(1-width_mixed/width_straight):.1f} %")
print("Full pd model (no fixed-energy approximation):")
print(f"lower xy-type level: Gamma = {gamma_exact:.4f} eV, "
      f"M = {corner_exact:.4f} eV")
print(f"width, straight bonds = {full_straight:.3f} eV")
print(f"width, rotated, mixing off = {full_xy_only:.3f} eV")
print(f"width, rotated, mixing on = {full_rotated:.3f} eV")
print(f"narrowing: mixing off = {100*(1-full_xy_only/full_straight):.1f} %, "
      f"on = {100*(1-full_rotated/full_straight):.1f} %")
print(f"fixed-energy width excess: straight = "
      f"{100*(width_straight/full_straight-1):.1f} %, "
      f"rotated = {100*(width_mixed/full_rotated-1):.1f} %")
print("Sizes of neglected effects:")
print(f"pp hoppings used: sigma = {pp_sigma:.2f} eV, pi = {pp_pi:.2f} eV")
print(f"width with pp: straight = {pp_straight:.3f} eV, "
      f"rotated = {pp_rotated:.3f} eV")
print(f"narrowing with pp = {100*(1-pp_rotated/pp_straight):.1f} %")
print(f"spin-orbit constant used = {zeta:.2f} eV, "
      f"shift of Gamma bottom = {spin_shift:.4f} eV")
thermal = constants.k * 300 / constants.e
print(f"thermal energy at 300 K = {thermal:.4f} eV")
repulsion = 2.0
print(f"rough repulsion used = {repulsion:.1f} eV, "
      f"ratio to full rotated width = {repulsion/full_rotated:.2f}")
print(f"largest relative quadrature error = {quadrature_error:.1e}")
print(f"largest band-formula error = {band_error:.1e} eV")
print(f"fixed-energy error ratio on halving V = {error_ratio:.2f}")
print("every check passed")
```

It prints:

```
pd hoppings: V_sigma = -2.00 eV, V_pi = 1.00 eV
d-p gap = 4.00 eV, bare e_g-t2g gap delta = 2.50 eV
t_sigma = 1.000 eV, t_pi = 0.250 eV, g = -0.500 eV
rotation alpha = 10.0 deg, M-O-M angle = 160.0 deg
M-O distance = 0.200 nm, M-M distance = 0.3939 nm
Hopping in eV for a bond along z, tilt about y:
angle(deg)  z2-z2   xz-xz   yz-yz   z2-xz
   180    -1.0000 -0.2500 -0.2500  0.0000
   170    -0.9848 -0.2462 -0.2500 -0.0868
   160    -0.9397 -0.2349 -0.2500 -0.1710
   150    -0.8660 -0.2165 -0.2500 -0.2500
   140    -0.7660 -0.1915 -0.2500 -0.3214
Fixed-energy model of the rotated layer:
Gamma: xy diagonal = 0.0603 eV, x2-y2 diagonal = 8.3191 eV
Gamma: mixing = 0.5924 eV, levels = 0.0180 and 8.3614 eV
Gamma: x2-y2 weight of lower level = 0.51 %
M: xy diagonal = 1.9397 eV, x2-y2 diagonal = 2.6809 eV
M: mixing = 0.5924 eV, levels = 1.6115 and 3.0091 eV
M: x2-y2 weight of lower level = 23.48 %
xy-branch minimum = 0.0180 eV, maximum = 1.6318 eV
width, straight bonds = 2.000 eV
width, rotated, mixing off = 1.879 eV
width, rotated, mixing on = 1.614 eV
narrowing: mixing off = 6.0 %, on = 19.3 %
Full pd model (no fixed-energy approximation):
lower xy-type level: Gamma = 0.0180 eV, M = 1.3108 eV
width, straight bonds = 1.464 eV
width, rotated, mixing off = 1.370 eV
width, rotated, mixing on = 1.293 eV
narrowing: mixing off = 6.4 %, on = 11.7 %
fixed-energy width excess: straight = 36.6 %, rotated = 24.8 %
Sizes of neglected effects:
pp hoppings used: sigma = 0.60 eV, pi = -0.15 eV
width with pp: straight = 1.195 eV, rotated = 1.083 eV
narrowing with pp = 9.3 %
spin-orbit constant used = 0.20 eV, shift of Gamma bottom = -0.0520 eV
thermal energy at 300 K = 0.0259 eV
rough repulsion used = 2.0 eV, ratio to full rotated width = 1.55
largest relative quadrature error = 2.1e-15
largest band-formula error = 7.8e-15 eV
fixed-energy error ratio on halving V = 15.91
every check passed
```
